# Depletion cylinders around charged dislocations in n-type GaN and their overlap

A straight threading dislocation in n-type GaN that has trapped $f$ electrons per site, with sites spaced by $c$ along the line, repels conduction electrons. If the line is strongly charged, it empties a surrounding cylinder of them. If the net density of ionized donors is $N$, the radius of the cylinder is

$$
R=\sqrt{\frac{f}{\pi cN}} .
$$

For $\rho$ parallel lines per unit area, all with the same $f$, the depleted fraction of the volume is

$$
\Theta=\rho\pi R^2=\frac{\rho f}{cN}\qquad(\Theta\le 1),
$$

and no conduction electrons are left when $\rho$ reaches

$$
\rho_c=\frac{cN}{f}.
$$

The word overlap covers two different events. Neighbouring cylinders first touch at a density that depends on how the lines are arranged. With $f$ held fixed, the electrons run out at $\rho_c$, whatever the arrangement. For randomly placed lines a fixed $f$ becomes unrealistic before that density is reached, as discussed below. Between the two events the depleted regions that have met are no longer circular, but the total depleted area is still fixed by charge neutrality.

The model is as follows. The dislocation runs along the crystal's $c$ axis, and its acceptor-like sites hold on average $f$ electrons each. With $q>0$ the elementary charge, the charge per unit length is $-\lambda$, where

$$
\lambda=\frac{qf}{c}.
$$

The donors are treated as fully ionized and as a uniform positive background of density $N=N_D-N_A$, the donors less the compensating acceptors. In real GaN at room temperature some donors in the neutral material keep their electrons, more of them at high doping, so $N$ can exceed the electron density measured there. Surfaces and all other traps are left out. The filling $f$ is an input. To predict it one would need the energies of the trap states and the electrostatic cost of charging the line, and neither is treated here.

Far from an isolated line the semiconductor is neutral, so the negative line must be balanced by positive charge around it. This charge comes from donors whose electrons are missing. Suppose first that the electron density is zero for $r<R$ and equal to $N$ for $r>R$. A unit length of the cylinder has volume $\pi R^2$ and contains the donor charge $qN\pi R^2$. Neutrality per unit length requires

$$
qN\pi R^2-\lambda=0 .
$$

Inserting $\lambda=qf/c$ and cancelling $q$ gives $N\pi R^2=f/c$, which is the stated radius. The permittivity does not appear, because the balance counts charges and does not ask how strongly they interact.

The permittivity enters through the potential. Let $\varepsilon$ be the permittivity for fields perpendicular to the $c$ axis. Gauss's law for a coaxial cylinder of radius $r<R$ and unit length reads

$$
2\pi r\,\varepsilon E_r=-\lambda+qN\pi r^2 .
$$

Neutrality gives $qN\pi=\lambda/R^2$, so that

$$
E_r=-\frac{\lambda}{2\pi\varepsilon}\left(\frac1r-\frac{r}{R^2}\right).
$$

The field points towards the negative line and vanishes at $r=R$. Beyond $R$ the enclosed charge is zero and so is the field.

An electron has potential energy $U=-q\phi$, where $\phi$ is the electrostatic potential. Since $E_r=-d\phi/dr$, it follows that $dU/dr=qE_r$. With $U=0$ in the neutral material, integration from $r$ to $R$ gives

$$
U(r)=-\int_r^R\frac{dU}{dr'}\,dr'
=\frac{q\lambda}{2\pi\varepsilon}\int_r^R\left(\frac1{r'}-\frac{r'}{R^2}\right)dr' .
$$

The first term integrates to $\ln(R/r)$ and the second to $(R^2-r^2)/(2R^2)$. Therefore

$$
U(r)=\frac{q\lambda}{2\pi\varepsilon}\left[\ln\frac Rr-\frac12+\frac{r^2}{2R^2}\right],\qquad r<R .
$$

This is positive: the line repels electrons. The logarithm grows without limit as $r\to0$, but the continuous line charge ceases to be a good description there. The trapped electrons have a mean spacing $c/f$, and the formula needs $r$ to be larger than that.

For a numerical example take round parameters of the size found in GaN: $c=0.52$ nm, $f=0.5$, relative permittivity 10 and $N=10^{17}\ \mathrm{cm^{-3}}$, which is $10^{-4}\ \mathrm{nm^{-3}}$. The line holds

$$
\frac{\lambda}{q}=\frac{0.5}{0.52\ \mathrm{nm}}=0.9615\ \mathrm{nm^{-1}}
$$

trapped electrons per unit length, and the radius is

$$
R=\sqrt{\frac{0.9615\ \mathrm{nm^{-1}}}{\pi\times10^{-4}\ \mathrm{nm^{-3}}}}=55.3\ \mathrm{nm}.
$$

A defect whose core is of atomic size thus removes electrons from a cylinder about 110 nm across. The energy scale $q\lambda/(2\pi\varepsilon)$ is 0.277 eV. At $r=1$ nm the bracket is close to $\ln 55.3-0.5=3.51$, so $U$ is about 0.97 eV. The mean spacing of the trapped electrons is also about 1 nm, so this is an estimate of the barrier near the core, not a precise local value.

The radius varies as $N^{-1/2}$. With the same line charge it is 175 nm at $N=10^{16}\ \mathrm{cm^{-3}}$ and 17.5 nm at $10^{18}\ \mathrm{cm^{-3}}$. The uniform background is an approximation too. The typical donor spacing $N^{-1/3}$ is about 22 nm at $10^{17}\ \mathrm{cm^{-3}}$ and 10 nm at $10^{18}\ \mathrm{cm^{-3}}$. The ratio of $R$ to this spacing falls from about 2.6 to 1.7, so the smooth circular edge is an average over donor positions and need not match the outline in any one cross-section.

At finite temperature the edge is also smeared by the electrons themselves. For a nondegenerate electron gas with local density $n=Ne^{-U/kT}$, Poisson's equation outside the line is

$$
\nabla^2U=\frac{q^2}{\varepsilon}(N-n)
=\frac{q^2N}{\varepsilon}\left(1-e^{-U/kT}\right).
$$

The sign follows from $\nabla^2\phi=-q(N-n)/\varepsilon$ and $U=-q\phi$. Define

$$
u=\frac{U}{kT},\qquad x=\frac r{L_D},\qquad L_D=\sqrt{\frac{\varepsilon kT}{q^2N}} .
$$

The equation then becomes

$$
\frac1x\frac{d}{dx}\left(x\frac{du}{dx}\right)=1-e^{-u}.
$$

Close to the line its own charge dominates the field, so $dU/dr\to-q\lambda/(2\pi\varepsilon r)$. In scaled form,

$$
x\frac{du}{dx}\to-\xi\quad(x\to0),\qquad \xi=\frac{q\lambda}{2\pi\varepsilon kT}.
$$

Far away the material is neutral and $x\,du/dx\to0$. Multiplying the equation by $x$ and integrating over all $x$ gives

$$
\int_0^\infty(1-e^{-u})\,x\,dx=0-(-\xi)=\xi .
$$

The number of electrons missing per unit length is $2\pi NL_D^2$ times this integral:

$$
2\pi NL_D^2\,\xi
=2\pi N\,\frac{\varepsilon kT}{q^2N}\,\frac{q\lambda}{2\pi\varepsilon kT}
=\frac{\lambda}{q}=N\pi R^2 .
$$

Smearing therefore leaves $R$ unchanged as a measure of the missing electrons. What changes is the profile. Its sharpness is governed by

$$
\frac{R}{L_D}=\sqrt{\frac{\lambda}{\pi qN}\,\frac{q^2N}{\varepsilon kT}}
=\sqrt{\frac{q\lambda}{\pi\varepsilon kT}}=\sqrt{2\xi}.
$$

The donor density has cancelled. Within this model, heavier doping shrinks the cylinder and its edge in the same proportion. This needs a nondegenerate gas, which in GaN at 300 K is already marginal at $10^{18}\ \mathrm{cm^{-3}}$, nearly half the effective density of conduction-band states.

At 300 K the example has $L_D=11.95$ nm and $R/L_D=4.63$. The scaled equation was solved numerically as a boundary-value problem, with the line charge placed on a thin shell of radius $0.01R$. The density reaches $N/2$ at 51.2 nm, about 7% inside $R$. It rises from $0.1N$ to $0.9N$ over 36.5 nm, or about three Debye lengths. The core of the cylinder is strongly depleted, but its edge at room temperature is broad.

Lowering $T$ in the same equation to 18.75 K, with the donors kept ionized and the Boltzmann law retained, moves the half-density radius to 54.7 nm and narrows the edge to 10.0 nm. This shows the approach to the sharp-edge limit of the equation. It is not a prediction for cold GaN, where donor freeze-out and electron degeneracy would have to be considered.

The opposite limit is a weakly charged line. If $u\ll1$, then $1-e^{-u}\approx u$ and the screened solution is

$$
u(x)=\xi K_0(x),
$$

where $K_0$ is the modified Bessel function that decays at large $x$. Since $K_0(x)\approx-\ln x$ near zero, $x\,du/dx$ has the required limit $-\xi$. For $\xi\ll1$ this holds except very close to the line, where the logarithm makes $u$ large. There is then a shallow dip in electron density and no emptied cylinder, although $N\pi R^2$ still counts the missing electrons. In the example $\xi=1$ would correspond to $f\approx0.05$. The trapped electrons would then be about 11 nm apart, close to the Debye length, so the continuous line charge would itself be doubtful.

Now consider many parallel lines. In a large volume, neutrality requires the donors to balance both the mobile and the trapped electrons. If $\bar n$ is the volume-averaged mobile density, then

$$
N=\bar n+\frac{\rho f}{c},
\qquad\text{so}\qquad
\bar n=N\left(1-\frac{\rho f}{cN}\right)=N(1-\Theta).
$$

This count needs neither sharp edges nor a regular arrangement. It does need $f$ to stay fixed as $\rho$ changes.

The sharp-edge limit turns the count into an area. A region of finite extent that contains mobile electrons in equilibrium has constant $U$ in this limit, since any slope would drive them to lower energy. Constant $U$ means $\nabla^2U=0$, and Poisson's equation then gives $n=N$. Elsewhere $n=0$. If a fraction $A$ of the cross-section is depleted, the average density is $\bar n=N(1-A)$. Comparison with the neutrality count gives $A=\Theta$.

As long as the cylinders are separate, the potential of the array is the sum of the isolated potentials. Each of these vanishes, together with its field, outside its own cylinder, so neighbours do not disturb one another. Once two cylinders overlap, this sum fails. In the shared region each isolated potential contributes $q^2N/\varepsilon$ to $\nabla^2U$, giving

$$
\nabla^2(U_1+U_2)=\frac{2q^2N}{\varepsilon},
$$

as if the donor density there were $2N$. The real donors can be counted once only. The missing positive charge has to come from outside the two circles, and the depleted region spreads into material that was neutral.

The density at first contact follows from geometry. In a square array of spacing $a$ the density is $\rho=1/a^2$, and contact occurs at $a=2R$:

$$
\rho_{\rm sq}=\frac1{4R^2},\qquad \Theta_{\rm sq}=\frac\pi4=0.785 .
$$

In a triangular array each line occupies the area $\sqrt3a^2/2$, so $a=2R$ gives

$$
\rho_{\rm tri}=\frac1{2\sqrt3R^2},\qquad \Theta_{\rm tri}=\frac{\pi}{2\sqrt3}=0.907 .
$$

For the example these densities are $8.17\times10^9$ and $9.43\times10^9\ \mathrm{cm^{-2}}$. Full depletion comes later, at

$$
\rho_c=\frac{10^{-4}\ \mathrm{nm^{-3}}}{0.9615\ \mathrm{nm^{-1}}}
=1.04\times10^{-4}\ \mathrm{nm^{-2}}
=1.04\times10^{10}\ \mathrm{cm^{-2}} .
$$

At fixed $f$, $\rho_c$ is proportional to $N$: it is $1.04\times10^9\ \mathrm{cm^{-2}}$ at a doping of $10^{16}\ \mathrm{cm^{-3}}$ and $1.04\times10^{11}\ \mathrm{cm^{-2}}$ at $10^{18}\ \mathrm{cm^{-3}}$. A dislocation density that exhausts a lightly doped layer may thus take only a small share of the electrons from a heavily doped one. In a real material $f$ can itself rise with doping, because a smaller cylinder makes the line less costly to charge, and $\rho_c$ then grows more slowly than $N$.

The change of shape after contact can be found by solving the sharp-edge problem in one periodic square cell with the line at its centre. The conditions are $U\ge0$ everywhere, $n=0$ where $U>0$, and $0\le n\le N$ where $U=0$. On a grid of $120\times120$ points, the discrete Poisson equation was iterated by over-relaxation, with negative values of $U$ reset to zero. At $\Theta=0.95$ the depleted fraction is 0.947, whereas circles of radius $R$ would cover 0.889 of the cell. The depleted region has spread into the corners to supply the donor charge that overlapping circles would count twice. At $\Theta=0.70$, before contact, the grid gives 0.690. The small shortfall arises because partly emptied points at the boundary have $U=0$ and are counted as undepleted.

After contact, the neutral material in the square array consists of separate columns around the cell corners. Each column still runs along the $c$ axis, but a path perpendicular to the lines must cross depleted material. In the sharp-edge picture this separates vertical from lateral conduction before the electrons are exhausted. At room temperature there is no sudden cut-off. In the sharp-edge solution, the barrier between columns grows from zero at contact to $(\ln2/4)\,q\lambda/(2\pi\varepsilon)$ as $\Theta\to1$, only about 0.048 eV for the line charge of the example. At 300 K a small barrier is present already before contact, and it rises towards the same limit. This is less than $2kT$ at 300 K, so in the square array thermal electrons can cross it right up to full depletion. The limit is proportional to $f$ and belongs to the regular array only. The edges are also several tens of nanometres wide, so the electron density between neighbouring lines falls gradually and is already reduced before the circles touch.

Dislocations placed independently at random have no single contact density. The expected number of other lines within $2R$ of a given line is

$$
\rho\pi(2R)^2=4\Theta .
$$

For independent positions this number has a Poisson distribution, so the probability of finding none is $e^{-4\Theta}$. The fraction of lines whose circle overlaps at least one other is

$$
P_{\rm overlap}=1-e^{-4\Theta}.
$$

At $\Theta=0.1$ this is already 0.33, although nine tenths of the electrons remain. Overlap of some pairs is therefore a poor sign of general depletion.

The same reasoning gives the area that unmodified circles would cover. A point is uncovered if no line lies within $R$ of it. The expected number of such lines is $\Theta$, so the covered fraction is

$$
P_{\rm covered}=1-e^{-\Theta}.
$$

At $\Theta=1$ the circles cover 63% of the area, yet with $f$ fixed neutrality leaves no conduction electrons anywhere. Drawing circles around random dislocations and measuring their union would suggest that 37% of the material still conducts. For small $\Theta$ the missing area is about $\Theta^2/2$, so the circles are a fair picture when the lines are sparse.

For random lines, however, the fixed filling itself becomes doubtful before $\Theta$ reaches 1. A patch that holds $M$ lines on average has a surplus or deficit of about $\sqrt M$ lines. Once few electrons are left to screen this charge, it shifts the potential by an amount of order $\sqrt M\,q\lambda/(2\pi\varepsilon)$. In the example this is of order 2 eV for a patch of 64 lines, less than a micrometre across, as long as the lines are longer than the patch is wide. Lines in crowded regions would then give up trapped electrons, so the mean $f$ falls and some electrons survive in sparse regions beyond the $\rho_c$ calculated with the original $f$.

The averages for $N=10^{17}\ \mathrm{cm^{-3}}$ show how the loss develops. At $\rho=10^8\ \mathrm{cm^{-2}}$ the depleted fraction is 1.0%. At $10^9\ \mathrm{cm^{-2}}$ it is 9.6%, and $\bar n=9.0\times10^{16}\ \mathrm{cm^{-3}}$. At $5\times10^9\ \mathrm{cm^{-2}}$ nearly half the electrons are gone. At $10^{10}\ \mathrm{cm^{-2}}$ the fraction is 96%, and $\bar n$ has fallen to about $3.8\times10^{15}\ \mathrm{cm^{-3}}$.

That last value is very sensitive to the assumed filling. Differentiating $\bar n=N(1-\Theta)$, with $\Theta$ proportional to $f$, gives

$$
\frac{\delta\bar n}{\bar n}=-\frac{\Theta}{1-\Theta}\,\frac{\delta f}{f}.
$$

For $\Theta=0.9615$ the factor is 25: a 1% increase in $f$ lowers the mean density by 25%, and an increase of 4% removes the remaining electrons. For evenly spaced lines near $\rho_c$ the model identifies the onset of exhaustion much better than it predicts the residual density; for random lines $\rho_c$ gives only the scale of that onset. Nor is $\bar n$ a conductivity, which also depends on mobility and on whether the neutral regions connect.

Above $\rho_c$ a fixed filling would give a negative $\bar n$. The assumption that fails is constant $f$, here at the latest, and for random lines already at lower density. If the donors are the only source of trapped electrons, then $\rho f/c\le N$, or

$$
f\le\frac{cN}{\rho}.
$$

At $\rho=2\times10^{10}\ \mathrm{cm^{-2}}$ the bound is 0.26 electrons per site, so the assumed 0.5 cannot be reached. The actual filling may be lower still, depending on the trap energies. Beyond this point more dislocations share a limited supply of electrons, and the isolated-line radius calculated with the old $f$ no longer describes the material.
